# Uniform-Sphere and Gaussian Nuclei and the Dirac Equation at the Origin: test program

```python
"""
Finite nuclei of one rms radius R and the Dirac equation at the origin.

Result under test (Hartree atomic units, V = potential energy of an electron):
  uniform sphere, surface radius R0 = sqrt(5/3) R:
      V = -Z (3 - r^2/R0^2) / (2 R0) inside,  V = -Z/r outside
  Gaussian charge, exponent xi = 3/(2 R^2):  V = -Z erf(sqrt(xi) r) / r
  In both, Dirac radial functions start as P ~ r^(l+1), Q ~ r^(l'+1),
  whereas a point nucleus gives r^gamma, gamma = sqrt(kappa^2 - (Z/c)^2).
Symbols: Z charge, c speed of light, kappa Dirac quantum number, P and Q
large and small radial functions, E energy without the rest energy.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

C_LIGHT = 1.0 / const.fine_structure
BOHR_FM = const.physical_constants["Bohr radius"][0] / 1e-15
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]


def point_potential(Z):
    return lambda r: -Z / r


def sphere_potential(Z, R):
    R0 = math.sqrt(5 / 3) * R
    return lambda r: (-Z * (3 - (r / R0) ** 2) / (2 * R0)
                      if r < R0 else -Z / r)


def gauss_potential(Z, R):
    root_xi = math.sqrt(1.5) / R
    return lambda r: -Z * math.erf(root_xi * r) / r


# ---- charge densities and potentials, in units Z = 1 and R = 1 ----
surface = math.sqrt(5 / 3)
xi_unit = 1.5
rho_sphere = 3 / (4 * math.pi * surface ** 3)


def rho_gauss(s):
    return (xi_unit / math.pi) ** 1.5 * np.exp(-xi_unit * s * s)


models = {
    "sphere": (lambda s: rho_sphere, surface, sphere_potential(1, 1),
               -1.5 * math.sqrt(3 / 5)),
    "gauss": (rho_gauss, 12.0, gauss_potential(1, 1),
              -math.sqrt(6 / math.pi)),
}
for density, end, potential, V_origin in models.values():
    charge = quad(lambda s: 4 * math.pi * s ** 2 * density(s), 0, end)[0]
    second = quad(lambda s: 4 * math.pi * s ** 4 * density(s), 0, end)[0]
    assert abs(charge - 1) < 1e-8 and abs(second - 1) < 1e-8
    center = -quad(lambda s: 4 * math.pi * s * density(s), 0, end)[0]
    assert abs(center - V_origin) < 1e-8
    assert abs(potential(1e-6) - V_origin) < 1e-8
    volume = quad(lambda r: 4 * math.pi * r * r * (potential(r) + 1 / r),
                  0, end)[0]
    assert abs(volume - 2 * math.pi / 3) < 1e-7


def coulomb_sphere(r):
    """Direct Coulomb integral, spherical coordinates about the field point."""
    def chord(u):
        half = math.sqrt(max(surface ** 2 - r * r * (1 - u * u), 0.0))
        far, near = -r * u + half, max(-r * u - half, 0.0)
        return (far ** 2 - near ** 2) / 2
    u_end = 1.0 if r < surface else -math.sqrt(1 - (surface / r) ** 2)
    return -2 * math.pi * rho_sphere * quad(chord, -1, u_end)[0]


def coulomb_gauss(r):
    """The same integral for the Gaussian, by product quadrature."""
    u, wu = np.polynomial.legendre.leggauss(80)
    t, wt = np.polynomial.legendre.leggauss(200)
    length = r + 8
    t, wt = (t + 1) * length / 2, wt * length / 2
    dist = np.sqrt(np.maximum(r * r + t[:, None] ** 2
                              + 2 * r * t[:, None] * u, 0))
    return -2 * math.pi * np.sum(wt[:, None] * wu * t[:, None]
                                 * rho_gauss(dist))


for r in (0.2, 0.7, 1.1, 1.6, 3.0):
    assert abs(coulomb_sphere(r) - models["sphere"][2](r)) < 1e-7
    assert abs(coulomb_gauss(r) - models["gauss"][2](r)) < 1e-7


def curvature(V, r, h=1e-3):
    return (V(r + h) - 2 * V(r) + V(r - h)) / h ** 2


V_unit = models["sphere"][2]
jump = curvature(V_unit, surface + 2e-3) - curvature(V_unit, surface - 2e-3)
assert abs(jump / (-3 / surface ** 3) - 1) < 0.02


# ---- radial Dirac equation, integrated in x = ln r ----
def integrate(V, kappa, E, c, start, r_from, r_to, n=2):
    x = np.linspace(math.log(r_from), math.log(r_to), n)

    def rhs(x_now, y):
        r = math.exp(x_now)
        P, Q = y.tolist()
        w = r * (E - V(r)) / c
        return [-kappa * P + (w + 2 * c * r) * Q, kappa * Q - w * P]

    sol = solve_ivp(rhs, (x[0], x[-1]), start, method="DOP853", t_eval=x,
                    rtol=1e-12, atol=1e-30)
    assert sol.success
    return x, sol.y


def start_1s(V, Z, E, c, r, is_point):
    if is_point:
        gamma = math.sqrt(1 - (Z / c) ** 2)
        return [1.0, (gamma - 1) * c / Z]
    return [1.0, -(E - V(r)) * r / (3 * c)]


def tail_start(E, c):
    return [1.0, -math.sqrt(-E / (E + 2 * c * c))]


def point_energy_1s(Z, c):
    return -Z ** 2 / (1 + math.sqrt(1 - (Z / c) ** 2))


def energy_1s(V, Z, R, c, is_point=False):
    r_in, r_match, r_out = 1e-4 * R, 1 / Z, 25 / Z

    def mismatch(E):
        first = start_1s(V, Z, E, c, r_in, is_point)
        a = integrate(V, -1, E, c, first, r_in, r_match)[1][:, -1]
        b = integrate(V, -1, E, c, tail_start(E, c), r_out, r_match)[1][:, -1]
        return a[1] / a[0] - b[1] / b[0]

    guess = point_energy_1s(Z, c)
    return brentq(mismatch, 1.001 * guess, 0.99 * guess,
                  xtol=1e-13 * abs(guess), rtol=1e-14)


def orbital_1s(V, Z, R, c, E):
    """Normalized P and Q on a grid of x = ln r."""
    r_in, r_match, r_out = 1e-4 * R, 1 / Z, 25 / Z
    first = start_1s(V, Z, E, c, r_in, False)
    xa, ya = integrate(V, -1, E, c, first, r_in, r_match, 3001)
    xb, yb = integrate(V, -1, E, c, tail_start(E, c), r_out, r_match, 2001)
    yb = yb * ya[0, -1] / yb[0, -1]
    x = np.concatenate([xa, xb[::-1][1:]])
    y = np.concatenate([ya, yb[:, ::-1][:, 1:]], axis=1)
    norm = simpson((y[0] ** 2 + y[1] ** 2) * np.exp(x), x=x)
    return x, y / math.sqrt(norm)


# ---- model ion ----
Z, R_fm, c = 80, 5.0, C_LIGHT
R = R_fm / BOHR_FM
gamma = math.sqrt(1 - (Z / c) ** 2)
E_point = point_energy_1s(Z, c)
potentials = {"sphere": sphere_potential(Z, R),
              "gauss": gauss_potential(Z, R),
              "point": point_potential(Z)}

# Exponents measured from arbitrary starting vectors, for both solutions.
slopes = {}
for name, V in potentials.items():
    for kappa in (-1, 1, -2, 2):
        k = abs(kappa)
        x, y = integrate(V, kappa, E_point, c, [1.0, -1.0],
                         1e-8 * R, 1e-3 * R, 201)
        up = np.log(np.abs(y[:, -1] / y[:, -2])) / (x[-1] - x[-2])
        x, y = integrate(V, kappa, E_point, c, [1.0, -1.0],
                         R, 1e-4 * R, 201)
        down = np.log(np.abs(y[:, -1] / y[:, -2])) / (x[-1] - x[-2])
        leading = 1 if kappa < 0 else 0
        if name == "point":
            power = math.sqrt(k * k - (Z / c) ** 2)
            expected, singular = [power, power], -power
        else:
            expected = [k, k + 1] if kappa < 0 else [k + 1, k]
            singular = -k
        assert np.allclose(up, expected, atol=1e-3, rtol=0)
        assert abs(down[leading] - singular) < 1e-3
        slopes[name, kappa] = (up[0], up[1], down[leading])

# Solver against the exact point energy.
E_check = energy_1s(potentials["point"], Z, R, c, is_point=True)
assert abs(E_check / E_point - 1) < 1e-9

# Small nucleus, nearly nonrelativistic: corrections are of order Z R = 1e-3.
limit_ratio = {}
for name, maker in (("sphere", sphere_potential), ("gauss", gauss_potential)):
    small_R, large_c = 1e-3, 1e4
    shift = (energy_1s(maker(1, small_R), 1, small_R, large_c)
             - point_energy_1s(1, large_c))
    limit_ratio[name] = shift / (2 / 3 * small_R ** 2)
    assert abs(limit_ratio[name] - 1) < 5e-3

# Energies, exact shift identity and the density near the origin.
energies, densities, origin_density, curvatures = {}, {}, {}, {}
V0 = {name: models[name][3] * Z / R for name in models}
for name in ("sphere", "gauss"):
    V = potentials[name]
    E = energies[name] = energy_1s(V, Z, R, c)
    x, (P, Q) = orbital_1s(V, Z, R, c, E)
    r = np.exp(x)
    P_point = r ** gamma * np.exp(-Z * r)
    Q_point = (gamma - 1) * c / Z * P_point
    overlap = P * P_point + Q * Q_point
    change = np.array([V(s) + Z / s for s in r])
    shift_identity = (simpson(change * overlap * r, x=x)
                      / simpson(overlap * r, x=x))
    assert abs(shift_identity / (E - E_point) - 1) < 1e-5
    rho = (P ** 2 + Q ** 2) / (4 * math.pi * r ** 2)
    densities[name] = CubicSpline(x, rho)
    origin_density[name] = rho[0]
    w = (E - V0[name]) / c
    predicted = w * w / 9 - w * (w + 2 * c) / 3
    near = 0.05 * R
    measured = (densities[name](math.log(near)) / rho[0] - 1) / near ** 2
    assert abs(measured / predicted - 1) < 0.01
    curvatures[name] = (measured * R * R, predicted * R * R)

# A sphere whose surface radius, not rms radius, equals R.
R_wrong = R / math.sqrt(5 / 3)
E_wrong = energy_1s(sphere_potential(Z, R_wrong), Z, R_wrong, c)
shift_s = energies["sphere"] - E_point
shift_g = energies["gauss"] - E_point
shift_w = E_wrong - E_point
assert abs(shift_g - shift_s) < 0.2 * abs(shift_w - shift_s)

ratio_point = (gamma - 1) * c / Z
norm_point = ((1 + ratio_point ** 2) * math.gamma(2 * gamma + 1)
              / (2 * Z) ** (2 * gamma + 1))


def point_density(r):
    return ((1 + ratio_point ** 2) * r ** (2 * gamma - 2)
            * math.exp(-2 * Z * r) / (4 * math.pi * norm_point))


# ---- printed results ----
print(f"Nuclear charge Z = {Z}; rms radius R = {R_fm:.1f} fm")
print(f"R in atomic units = {R:.6e} bohr")
print(f"Speed of light c = {c:.6f} a.u.; Z/c = {Z / c:.6f}")
print(f"Sphere surface radius R0 = {surface * R_fm:.5f} fm")
print(f"Gaussian exponent xi = {1.5 / R_fm ** 2:.5f} fm^-2")
for name in ("sphere", "gauss"):
    print(f"V(0) {name} = {V0[name]:.5e} hartree"
          f" = {V0[name] * HARTREE_EV / 1e6:.3f} MeV")
print(f"Twice the rest energy, 2c^2 = {2 * c * c:.2f} hartree")
print("Potential in hartree: r/R, sphere, gauss, point")
for q in (0.5, 1.0, 1.5, 2.0, 3.0):
    row = [potentials[n](q * R) for n in ("sphere", "gauss", "point")]
    print(f"  {q:.1f}  " + "  ".join(f"{v:.5e}" for v in row))
print(f"gamma for |kappa|=1: {gamma:.6f};"
      f" for |kappa|=2: {math.sqrt(4 - (Z / c) ** 2):.6f}")
print(f"Z where point gamma = 1/2 (|kappa|=1): {c * math.sqrt(3) / 2:.2f}")
print("Measured exponents: P regular, Q regular, leading singular")
for kappa in (-1, 1, -2, 2):
    for name in ("sphere", "gauss", "point"):
        a, b, d = slopes[name, kappa]
        print(f"  kappa={kappa:+d} {name:6s} {a:.4f} {b:.4f} {d:.4f}")
print("Small-nucleus test: Z = 1, R = 0.001 bohr, c = 10000 a.u.")
print(f"  shift/(2 Z^4 R^2/3): sphere {limit_ratio['sphere']:.5f},"
      f" gauss {limit_ratio['gauss']:.5f}")
print(f"1s energy, point = {E_point:.6f} hartree")
print(f"1s energy, sphere = {energies['sphere']:.6f} hartree")
print(f"1s energy, gauss = {energies['gauss']:.6f} hartree")
for label, s in (("sphere", shift_s), ("gauss", shift_g),
                 ("sphere with surface radius R", shift_w)):
    print(f"1s shift, {label} = {s:.6f} hartree = {s * HARTREE_EV:.3f} eV")
print(f"Gauss minus sphere = {shift_g - shift_s:.6f} hartree"
      f" = {100 * (shift_g / shift_s - 1):.3f} % of sphere shift")
print(f"Nonrelativistic 2 Z^4 R^2/3 = {2 / 3 * Z ** 4 * R * R:.6f} hartree")
print("1s density in bohr^-3: r/R, sphere, gauss, point")
for q in (0.001, 0.01, 0.1, 1.0, 10.0):
    row = [float(densities[n](math.log(q * R))) for n in ("sphere", "gauss")]
    row.append(point_density(q * R))
    print(f"  {q:.3f}  " + "  ".join(f"{v:.5e}" for v in row))
for name in ("sphere", "gauss"):
    print(f"Relative density r^2 coefficient times R^2, {name}: measured"
          f" {curvatures[name][0]:.5f}, series {curvatures[name][1]:.5f}")
print("checks complete")
```

Output:

```
Nuclear charge Z = 80; rms radius R = 5.0 fm
R in atomic units = 9.448631e-05 bohr
Speed of light c = 137.035999 a.u.; Z/c = 0.583788
Sphere surface radius R0 = 6.45497 fm
Gaussian exponent xi = 0.06000 fm^-2
V(0) sphere = -9.83757e+05 hartree = -26.769 MeV
V(0) gauss = -1.17010e+06 hartree = -31.840 MeV
Twice the rest energy, 2c^2 = 37557.73 hartree
Potential in hartree: r/R, sphere, gauss, point
  0.5  -9.34570e+05  -1.03892e+06  -1.69337e+06
  1.0  -7.87006e+05  -7.76185e+05  -8.46684e+05
  1.5  -5.64456e+05  -5.59164e+05  -5.64456e+05
  2.0  -4.23342e+05  -4.23117e+05  -4.23342e+05
  3.0  -2.82228e+05  -2.82228e+05  -2.82228e+05
gamma for |kappa|=1: 0.811906; for |kappa|=2: 1.912901
Z where point gamma = 1/2 (|kappa|=1): 118.68
Measured exponents: P regular, Q regular, leading singular
  kappa=-1 sphere 1.0000 2.0000 -1.0000
  kappa=-1 gauss  1.0000 2.0000 -1.0000
  kappa=-1 point  0.8119 0.8119 -0.8119
  kappa=+1 sphere 2.0000 1.0000 -1.0000
  kappa=+1 gauss  2.0000 1.0000 -1.0000
  kappa=+1 point  0.8119 0.8119 -0.8119
  kappa=-2 sphere 2.0000 3.0000 -2.0000
  kappa=-2 gauss  2.0000 3.0000 -2.0000
  kappa=-2 point  1.9129 1.9129 -1.9129
  kappa=+2 sphere 3.0000 2.0000 -2.0000
  kappa=+2 gauss  3.0000 2.0000 -2.0000
  kappa=+2 point  1.9129 1.9129 -1.9129
Small-nucleus test: Z = 1, R = 0.001 bohr, c = 10000 a.u.
  shift/(2 Z^4 R^2/3): sphere 0.99836, gauss 0.99826
1s energy, point = -3532.192093 hartree
1s energy, sphere = -3530.448348 hartree
1s energy, gauss = -3530.465311 hartree
1s shift, sphere = 1.743745 hartree = 47.450 eV
1s shift, gauss = 1.726781 hartree = 46.988 eV
1s shift, sphere with surface radius R = 1.155950 hartree = 31.455 eV
Gauss minus sphere = -0.016964 hartree = -0.973 % of sphere shift
Nonrelativistic 2 Z^4 R^2/3 = 0.243785 hartree
1s density in bohr^-3: r/R, sphere, gauss, point
  0.001  1.00342e+06  1.03054e+06  1.45719e+07
  0.010  1.00341e+06  1.03053e+06  6.12729e+06
  0.100  1.00234e+06  1.02900e+06  2.57330e+06
  1.000  9.11786e+05  9.15958e+05  1.06756e+06
  10.000  3.89031e+05  3.89059e+05  3.91845e+05
Relative density r^2 coefficient times R^2, sphere: measured -0.10730, series -0.10734
Relative density r^2 coefficient times R^2, gauss: measured -0.15058, series -0.15072
checks complete
```
